# Polar-Optical Energy Loss of a Hot Maxwellian Electron Gas

An energy-balance simulation of a III-V channel needs a term that returns electron energy to the lattice. One must decide whether a constant relaxation time will do, or whether that time must vary with the electron temperature. For the one-valley GaAs-like example below, a time fitted near 300 K overestimates the polar-optical loss at 600 K by about half if the phonons stay at the lattice temperature. In a steady state with phonon heating at $10^{17}$ cm⁻³ and a phonon lifetime of 3 ps the overestimate drops to about a fifth. The loss rate derived here settles the choice within its model and shows where that model stops being usable.

## Model and coupling

Hartree atomic units are used in the algebra, with $\hbar=m_e=e=1$. The electrons occupy one isotropic parabolic band, $E_{\mathbf k}=k^2/2m$. They are non-degenerate and undrifted, with a Maxwellian distribution at temperature $T_e$. This distribution is assumed: phonon scattering alone need not produce it. The longitudinal optical phonons have one energy $\omega$, independent of wave vector, and their occupation is held at the lattice temperature $T_L$. Define

$$
x_e=\frac{\omega}{k_BT_e},\qquad x_L=\frac{\omega}{k_BT_L},\qquad N(x)=\frac1{e^x-1},\qquad N_L=N(x_L). \tag{1}
$$

An electron at $\mathbf r$ couples to the phonons through

$$
H_{\rm int}=\sum_{\mathbf q}M_q\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a_{\mathbf q}^{\dagger}e^{-i\mathbf q\cdot\mathbf r}\right), \tag{2}
$$

with $M_q$ real. Its size follows from the dielectric constants. Put two static unit charges in the crystal and let $\rho_{\mathbf q}=e^{-i\mathbf q\cdot\mathbf r_1}+e^{-i\mathbf q\cdot\mathbf r_2}$. For each mode, completing the square gives

$$
\omega a^\dagger a+M_q(a\rho^*+a^\dagger\rho)
=\omega\left(a^\dagger+\frac{M_q\rho^*}{\omega}\right)\left(a+\frac{M_q\rho}{\omega}\right)-\frac{M_q^2|\rho|^2}{\omega}. \tag{3}
$$

The shifted operators obey the same commutation rule, so the oscillator spectrum moves rigidly by the last term. Since $|\rho_{\mathbf q}|^2=2+2\cos(\mathbf q\cdot\mathbf r)$, with $\mathbf r=\mathbf r_1-\mathbf r_2$, the part that depends on separation is $-(2/\omega)\sum_{\mathbf q}M_q^2\cos(\mathbf q\cdot\mathbf r)$.

With the ions fixed, the charges repel with energy $1/(\kappa_\infty r)$. With the ions free to relax, the energy is $1/(\kappa_0r)$. The phonons must supply the difference, $-\gamma/r$, where

$$
\gamma=\frac1{\kappa_\infty}-\frac1{\kappa_0}. \tag{4}
$$

In a volume $V$, $1/r=V^{-1}\sum_{\mathbf q}(4\pi/q^2)\cos(\mathbf q\cdot\mathbf r)$. Comparing the coefficients of the cosine gives $2M_q^2/\omega=4\pi\gamma/(Vq^2)$, or

$$
M_q^2=\frac{2\pi\omega\gamma}{Vq^2}. \tag{5}
$$

In silicon and germanium the two atoms of the cell are alike and the optical mode carries no such long-range field. Then $\gamma=0$ and this loss channel is absent; optical-phonon loss there needs a deformation-potential coupling instead.

## Golden rule and thermal average

In (2), the creation operator takes an electron from $\mathbf k$ to $\mathbf k-\mathbf q$ with squared matrix element $M_q^2(N_L+1)$. The annihilation operator takes it to $\mathbf k+\mathbf q$ with $M_q^2N_L$. Emission removes $\omega$ from the electrons and absorption returns it. To lowest order in the coupling, with final states empty, the net loss per electron is

$$
P=\omega\sum_{\mathbf q}2\pi M_q^2\left[(N_L+1)A_e(q)-N_LA_a(q)\right], \tag{6}
$$

$$
A_e=\left\langle\delta(E_{\mathbf k-\mathbf q}-E_{\mathbf k}+\omega)\right\rangle,\qquad
A_a=\left\langle\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}-\omega)\right\rangle. \tag{7}
$$

Positive $P$ means that the electrons lose energy. Let $p$ be the component of $\mathbf k$ along $\mathbf q$. The arguments of the delta functions are

$$
\frac{q^2}{2m}-\frac{pq}{m}+\omega=-\frac qm(p-p_e),\qquad
\frac{q^2}{2m}+\frac{pq}{m}-\omega=\frac qm(p-p_a), \tag{8}
$$

with $p_e=m\omega/q+q/2$ and $p_a=m\omega/q-q/2$. Each delta function therefore equals $m/q$ times a delta function in $p$. In a Maxwellian, $p$ has probability density $(2\pi mk_BT_e)^{-1/2}\exp(-p^2/2mk_BT_e)$. The squares needed are

$$
p_{e,a}^2=\frac{m^2\omega^2}{q^2}+\frac{q^2}{4}\pm m\omega, \tag{9}
$$

with the upper sign for emission. Dividing by $2mk_BT_e$ turns the last term into $\pm x_e/2$, so that

$$
A_{e,a}=\frac mq\,\frac{e^{-S(q)}e^{\mp x_e/2}}{\sqrt{2\pi mk_BT_e}},\qquad
S(q)=\frac1{k_BT_e}\left(\frac{q^2}{8m}+\frac{m\omega^2}{2q^2}\right). \tag{10}
$$

Thus $A_a/A_e=e^{x_e}$ for every $q$. Emission starts from states higher in energy by $\omega$, which the Maxwellian populates less by this factor.

## Reduction to $K_0$

Replace the sum by $\sum_{\mathbf q}\to V(2\pi^2)^{-1}\int_0^\infty q^2\,dq$. The factor $q^2$ cancels the $q^{-2}$ in (5), and the factor $1/q$ in (10) remains:

$$
P=\omega\,(2\pi)(2\pi\omega\gamma)\frac1{2\pi^2}\frac m{\sqrt{2\pi mk_BT_e}}\,I\,B
=2\gamma\omega^2\sqrt{\frac m{2\pi k_BT_e}}\,I\,B, \tag{11}
$$

$$
I=\int_0^\infty\frac{dq}{q}e^{-S(q)},\qquad
B=(N_L+1)e^{-x_e/2}-N_Le^{x_e/2}. \tag{12}
$$

With the dimensionless Fröhlich constant $\alpha=\gamma\sqrt{m/2\omega}$, one has $\gamma=\alpha\sqrt{2\omega/m}$, and the prefactor in (11) becomes $2\alpha\omega^2\sqrt{x_e/\pi}$.

For the integral, set $q=\sqrt{2m\omega}\,e^u$, so that $dq/q=du$. The two terms of $S$ become $(x_e/4)e^{2u}$ and $(x_e/4)e^{-2u}$, and their sum is $(x_e/2)\cosh2u$. With $t=2u$, $z=x_e/2$ and an integrand even in $t$,

$$
I=\frac12\int_{-\infty}^{\infty}e^{-z\cosh t}dt=\int_0^\infty e^{-z\cosh t}dt=K_0(z). \tag{13}
$$

To identify this function, differentiate under the integral:

$$
I''+\frac{I'}z-I=\int_0^\infty\left(\sinh^2t-\frac{\cosh t}z\right)e^{-z\cosh t}dt
=-\frac1z\left[\sinh t\,e^{-z\cosh t}\right]_0^\infty=0. \tag{14}
$$

This is the modified Bessel equation of order zero. At large $z$ only small $t$ contributes, $\cosh t\simeq1+t^2/2$, and $I\simeq\sqrt{\pi/2z}\,e^{-z}$. This decay excludes the growing solution, and the coefficient is the standard normalization of $K_0$.

For the balance factor, collect the terms in $N_L$ and use $N(x_e)=e^{-x_e/2}/[2\sinh(x_e/2)]$:

$$
B=e^{-x_e/2}-2N_L\sinh\frac{x_e}2
=2\sinh\frac{x_e}2\left[N(x_e)-N_L\right]. \tag{15}
$$

The loss rate is therefore

$$
P=2\alpha\omega^2\sqrt{\frac{x_e}{\pi}}\;K_0\!\left(\frac{x_e}{2}\right)
2\sinh\!\left(\frac{x_e}{2}\right)\left[N(x_e)-N(x_L)\right]. \tag{16}
$$

Every factor before the bracket is positive, and $N$ rises with temperature. Hence $P>0$ for $T_e>T_L$, $P=0$ for $T_e=T_L$, and $P<0$ for $T_e<T_L$. Because $B$ does not depend on $q$, the balance at equal temperatures holds in each phonon mode separately. Scattering continues there, but emission and absorption carry equal power.

## A second route through the electron energy

The same loss can be found by summing over phonons at fixed electron energy first. For a transition from momentum $k$ to a final momentum of magnitude $k'$, the rate without its phonon factor is

$$
W=\frac{2\pi(2\pi\omega\gamma)}{(2\pi)^3}\,2\pi\,mk'
\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}
=\frac{\gamma\omega m}{k}\ln\frac{k+k'}{|k-k'|}. \tag{17}
$$

Here $mk'$ comes from integrating $k'^2dk'$ over the energy delta function, and the angular integral is $(kk')^{-1}\ln[(k+k')/|k-k'|]$. For emission $k'^2=k^2-2m\omega$, which requires $E>\omega$. For absorption $k'^2=k^2+2m\omega$. The net loss is then

$$
P=\omega\left[(N_L+1)\langle W_{\rm em}\rangle-N_L\langle W_{\rm abs}\rangle\right], \tag{18}
$$

where the averages run over the Maxwellian energy distribution. This route contains no Bessel function, so numerical integration of (18) provides a separate check of (16).

## Small and large temperature differences

Let $T_e=T_L+\Delta T$, with $\Delta T$ small, and write $x=x_L$. Since $dN/dx=-1/[4\sinh^2(x/2)]$ and $dx/dT=-x/T$,

$$
N(x_e)-N(x_L)\simeq\frac{x}{4\sinh^2(x/2)}\frac{\Delta T}{T_L}. \tag{19}
$$

The other factors in (16) may be taken at $T_L$, which gives

$$
P\simeq\frac{\alpha\omega^2x^{3/2}K_0(x/2)}{\sqrt\pi\,\sinh(x/2)}\frac{\Delta T}{T_L}. \tag{20}
$$

The mean kinetic energy is $\tfrac32k_BT_e$, so a relaxation time is defined by $P=\tfrac32k_B\Delta T/\tau_E$. With $1/(k_BT_L)=x/\omega$,

$$
\frac1{\tau_E}=\frac{2\alpha\omega\,x^{5/2}K_0(x/2)}{3\sqrt\pi\,\sinh(x/2)}. \tag{21}
$$

When both temperatures are far below $\omega/k_B$, $K_0(x_e/2)\simeq\sqrt{\pi/x_e}\,e^{-x_e/2}$, $2\sinh(x_e/2)\simeq e^{x_e/2}$ and $N(x)\simeq e^{-x}$. Equation (16) becomes

$$
P\simeq2\alpha\omega^2\left(e^{-x_e}-e^{-x_L}\right). \tag{22}
$$

The first term carries the Boltzmann factor of the few electrons able to emit, and the second is the small number of phonons available for absorption. The prefactor can be read from (17): for a slow electron the logarithm tends to $2k/k'$ with $k'=\sqrt{2m\omega}$, so $W_{\rm abs}\to2\alpha\omega$.

For very hot electrons at fixed $T_L$, the small-argument form of $K_0$ is needed. In (13), put $s=(z/2)e^t$. Then $z\cosh t=s+z^2/4s$, and

$$
K_0(z)=\int_{z/2}^{\infty}\frac{ds}{s}e^{-s-z^2/4s}
\;\to\;\int_{z/2}^{\infty}\frac{ds}{s}e^{-s}
\;\to\;-\ln\frac z2-\gamma_E. \tag{23}
$$

The first replacement is valid because $z^2/4s\le z/2$ over the whole range. The second follows on integration by parts, with $\int_0^\infty e^{-s}\ln s\,ds=-\gamma_E$, where $\gamma_E$ is Euler's constant. By (15), $B\to1$, so

$$
P\to2\alpha\omega^2\sqrt{\frac{x_e}{\pi}}\left(\ln\frac4{x_e}-\gamma_E\right). \tag{24}
$$

This falls to zero as $T_e\to\infty$. Since $P$ is also zero at $T_L$ and positive between, it has a maximum. The decline comes from the factor $1/k$ in (17), which for fast electrons outweighs the slow growth of the logarithm. A constant $\tau_E$ would instead make the loss grow without limit.

## Electrons at 600 K on a 300 K lattice

Take $m=0.067$, $\omega=0.036$ eV, $\kappa_\infty=10.9$ and $\kappa_0=12.9$, rough values in the regime of n-type GaAs. Then $\gamma=1/10.9-1/12.9=0.01422$ and $\alpha=0.0716$. The phonon temperature $\omega/k_B$ is 417.8 K, so $x_e=417.8/600=0.696$ and $x_L=1.393$. Restoring $\hbar$, the power scale $2\alpha\omega^2$ is 0.2819 eV/ps. Equation (16) gives

$$
P=0.2819\times0.4708\times1.2375\times0.7104\times(0.9938-0.3306)
=0.0774\ \text{eV/ps}, \tag{25}
$$

or $1.24\times10^{-8}$ W per electron. Integration of (18) gives an emission part of 0.1543 eV/ps and an absorption part of 0.0769 eV/ps, with the same difference of 0.0774 eV/ps. Absorption of thermal lattice phonons thus offsets about half of the emitted power. At $T_e=T_L=300$ K the two parts are equal, at 0.0827 eV/ps each.

Equation (21) gives $\tau_E=0.337$ ps at 300 K. Used unchanged at 600 K, where the excess energy $\tfrac32k_B\Delta T$ is 0.0388 eV, it would predict $0.0388/0.337=0.115$ eV/ps. Relative to (25), that is 49% too large. The time that reproduces (25) is $0.0388/0.0774=0.50$ ps.

In a steady uniform field $F$, the heating per electron is $e\mu F^2$. With an assumed mobility $\mu=6000$ cm²/Vs,

$$
F=\sqrt{\frac{0.0774\times10^{12}}{6000}}\ \text{V/cm}=3.59\ \text{kV/cm}, \tag{26}
$$

and the drift velocity is $2.15\times10^7$ cm/s. At fixed loss, half the mobility would require a field larger by $\sqrt2$. In real GaAs this field and velocity lie near the peak of the velocity-field curve, where a constant mobility no longer holds, so (26) gives only the scale of the field.

## What limits the result in GaAs

The largest correction found at a density of $10^{17}$ cm⁻³ is heating of the phonons themselves. For an electron density $n$, the occupation $N_q$ of a mode changes through the electrons at the rate

$$
nV\,2\pi M_q^2\left[(N_q+1)A_e-N_qA_a\right]=\Gamma_q\left[N(x_e)-N_q\right],\qquad
\Gamma_q=nV\,2\pi M_q^2(A_a-A_e), \tag{27}
$$

where $A_a/A_e=e^{x_e}$ was used. If the mode also relaxes to $N_L$ in a time $\tau_{\rm ph}$, the steady state obeys $\Gamma_q[N(x_e)-N_q]=(N_q-N_L)/\tau_{\rm ph}$, and therefore

$$
N(x_e)-N_q=\frac{N(x_e)-N_L}{1+\Gamma_q\tau_{\rm ph}}. \tag{28}
$$

The loss in each mode falls by this denominator. With a rough $\tau_{\rm ph}=3$ ps and $T_e$ held at 600 K, the total falls to 0.586 of (25), about 0.045 eV/ps. At fixed mobility, the field in (26) falls to about 2.7 kV/cm. This applies to a steady state. At fixed $T_e$ the loss is halfway to its steady value after about 0.7 ps, a time comparable with $\tau_E$, so (16) is the better estimate only before that. Phonon heating also lengthens the relaxation time fitted near 300 K, from 0.337 ps to about 0.71 ps at this density. A constant time then overestimates the loss at 600 K by about 21% rather than 49%; for $\tau_{\rm ph}$ from 2 to 5 ps this figure runs from 26% to 15%. At $10^{18}$ cm⁻³ the gas is degenerate at 300 K. The non-degenerate formulas would give an underestimate of 7% there, but Fermi statistics in both the loss and the electron energy give an overestimate of about 10% (14% to 5% for $\tau_{\rm ph}$ from 2 to 5 ps).

Phonon heating grows with density, whereas the Maxwellian assumption needs a high density to hold. A binary-collision estimate for an electron of energy $3k_BT_e$ gives a ratio of electron-electron energy exchange to phonon loss of about 0.1, 0.6 and 3 at $10^{16}$, $10^{17}$ and $10^{18}$ cm⁻³. This estimate takes the target electrons at rest and a cut-off Coulomb logarithm that is only about 1.2 at the highest density. With a Debye-screened Born cross section and targets at $T_e$, the net ratios fall to about 0.05, 0.3 and 1, so even the highest density only makes the two rates comparable. At that density, moreover, phonon heating alone reduces the loss to 0.260 of (25), static screening alone to 0.482, and degeneracy alone to 0.843. These factors should not be multiplied, since screening also weakens the phonon heating. The plasmon energy at that density, 0.0435 eV, exceeds the phonon energy, so static screening of a separate phonon mode is itself doubtful. Equation (16) is thus a reference rate for GaAs, with no density among these three at which all its assumptions hold well.

At $10^{17}$ cm⁻³ the other corrections are smaller. Taken one at a time, static Debye screening multiplies the loss by 0.867, nonparabolicity by 1.075 (about 1.03 with the band overlap factor) and the drift in (26) by 1.136. The static figure overstates screening: the plasmon energy here, 0.014 eV, lies well below the phonon energy, and random-phase screening evaluated at the phonon frequency gives about 0.97. Loss to acoustic phonons through a deformation potential of 7 eV adds about $10^{-4}$ of $P$, and about $3\times10^{-4}$ for 12 eV.

Real GaAs also has L valleys, taken here as 0.3 eV above the band minimum. With parabolic valleys and a total density-of-states mass of 0.56, their thermal population relative to the central valley is 0.073 at 600 K; it runs from about 0.09 to 0.04 as the offset goes from 0.29 to 0.33 eV. These heavier electrons lose energy faster, by polar and by intervalley scattering. With a rough valley mass of 0.22 and an intervalley coupling of $10^9$ eV/cm, they raise the mean loss at 600 K by about 14%, for an intervalley phonon energy near 0.03 eV. They also change the constant-time comparison. With phonons at the lattice temperature, the overestimate of the total loss is about 30% rather than 49% if only kinetic energy is counted, and about 95% if the excess energy includes the valley offset, about 0.02 eV per electron at 600 K. The maximum of (16) is 0.147 eV/ps near 2800 K, where that ratio would be about 7 for parabolic valleys and 4 to 6 with nonparabolicity. The maximum is therefore a property of the one-valley model and no prediction for GaAs, whose electrons begin to transfer to the upper valleys at fields of a few kV/cm. An energy-balance calculation for this material can use (16) as a first estimate at moderate heating, with the phonon correction (28) in steady state, but needs intervalley transfer well before the maximum. At low density the distribution is not Maxwellian: a Monte Carlo solution with these parabolic valleys and no electron-electron scattering gives a central-valley polar loss of about 0.8 to 0.85 of (16) at the same mean energy, for fields of 2 to 3.6 kV/cm. The numerical output below gives the loss at further electron temperatures.

## Numbers as computed

```
INPUT (rough, regime of n-type GaAs)
band mass 0.067 m_e; phonon energy 0.036 eV
kappa_inf 10.9; kappa_0 12.9
TL 300 K; Te 600 K; density 1e+17 cm^-3
mobility 6000 cm2/Vs; phonon life 3.0 ps
nonparabolicity 0.6 /eV; gap 1.4 eV
L valleys: 0.3 eV up, total DOS mass 0.56 m_e
acoustic: 7.0 eV, 5000 m/s, 5300 kg/m3
INTERMEDIATE VALUES
gam = 0.01422; alpha = 0.0716
phonon temperature w/kB = 417.8 K
q0 = sqrt(2 m w) = 0.2516 /nm
xe = 0.6963; xL = 1.3925
N(xe) = 0.9938; N(xL) = 0.3306
K0(xe/2) = 1.2375; 2 sinh(xe/2) = 0.7104
sqrt(xe/pi) = 0.4708
2 alpha w^2 = 0.2819 eV/ps
RESULTS
emission part 0.1543 eV/ps
absorption part 0.0769 eV/ps
net loss P, formula 0.0774 eV/ps
net loss P, energy road 0.0774 eV/ps
net loss P = 1.240e-08 W per electron
at Te=TL: emission 0.08269 eV/ps
at Te=TL: absorption 0.08269 eV/ps
relaxation time near TL 0.337 ps
Te 300 K: P = 0.0000 eV/ps
Te 350 K: P = 0.0179 eV/ps
Te 400 K: P = 0.0335 eV/ps
Te 600 K: P = 0.0774 eV/ps
Te 1000 K: P = 0.1183 eV/ps
Te 2000 K: P = 0.1441 eV/ps
Te 4000 K: P = 0.1443 eV/ps
maximum P 0.1466 eV/ps at Te 2799 K
field sustaining Te: 3.59 kV/cm
drift velocity 2.15e+07 cm/s
NEGLECTED EFFECTS at Te (factor multiplies P)
nonparabolicity factor 1.075
drift factor 1.136
acoustic loss / P = 1.09e-04
L/Gamma population at Te: 0.073
L/Gamma population at maximum: 6.97
fraction of carriers above gap energy 1.0e-11
exchange test energy 3 kB Te = 0.155 eV
n 1e+16 cm^-3: Debye length 60.7 nm, plasmon 0.0043 eV
  factors: heating 0.890, screening 0.983, degeneracy 0.998
  e-e exchange / phonon loss 0.09
n 1e+17 cm^-3: Debye length 19.2 nm, plasmon 0.0137 eV
  factors: heating 0.586, screening 0.867, degeneracy 0.983
  e-e exchange / phonon loss 0.59
n 1e+18 cm^-3: Debye length 6.1 nm, plasmon 0.0435 eV
  factors: heating 0.260, screening 0.482, degeneracy 0.843
  e-e exchange / phonon loss 2.93
```
